# Spreading Resistance of an Isothermal Disc Heater on a Layered Half-Space, part 2

A disc heater of radius $a$ sends steady heat $Q$ into a deep stack of layers parallel to the surface. No heat crosses the surface outside the disc. The stack repeats with period $P$; layer $i$, counted from the top, has thickness $d_i$, isotropic conductivity $k_i$ and, below it, interface resistance $R_i$ per unit area. Temperature $T$ is measured from ambient, depth $z$ is positive into the stack, and $r$ is the distance from the axis. The disc is at $\Delta T$, and $R=\Delta T/Q$. Conductivities are constant until part (j).

The smooth medium is a homogeneous body with the stack's in-plane and cross-plane conductivities, from part (a):

$$k_r=\frac1P\sum_i k_id_i .$$

$$k_z=\frac{P}{\sum_i\left(d_i/k_i+R_i\right)} .$$

With $s=\sqrt{k_r/k_z}$, a point source on its surface gives (part (b))

$$T=\frac{Q}{2\pi\kappa\sqrt{r^2+s^2z^2}},\qquad \kappa=\sqrt{k_rk_z} .$$

For the disc, part (c) gives

$$q(r)=\frac{Q}{2\pi a\sqrt{a^2-r^2}}\qquad(r<a)$$

$$\boxed{R=\frac1{4\kappa a}=\frac1{4a\sqrt{k_rk_z}}}$$

and part (d), at surface distance $r_0$ from the axis,

$$\frac{T}{\Delta T}=\frac2\pi\arcsin\frac a{r_0}\qquad(z=0,\ r_0>a),$$

In the real layers, a pattern $J_0(\lambda r)$ has the ratio $Y$ of downward flux to temperature. $Y$ is positive and has period $P$ in $z$. With $k$ the local conductivity and $\rho$ the resistivity including interfaces, part (f) gives $Y'=\rho Y^2-k\lambda^2$ and

$$|Y-\kappa\lambda|\le k_rP\lambda^2 .$$

At the surface $Y=\kappa\lambda+c\lambda^2+\dots$ (part (g)).

The example has $a=50$ nm, 50 µW entering the stack, ambient at 300 K, and two 4 nm layers per period with 1 and 2 W/(m K). Every interface has 5 m²K/GW; 1 m²K/GW equals 1 nm of material with 1 W/(m K). Hence $P=8$ nm, $k_r=1.5$, $k_z=0.5$ and $\kappa=0.866$ W/(m K), and $s=1.73$. The smooth medium gives $R=5.77$ K/µW and a rise of 289 K. The coefficient $c$ is 0.50 nm W/(m K) with the 1 W/(m K) layer on top and 3.25 with the other.

Part (h) now goes from surface patterns to the disc.

**Find an upper and a lower bound on $R$ for the layered stack, and show that $4\kappa aR\to1$ as $a$ grows with the stack held fixed.**

*Solution.* Expand the surface flux as $q(r)=\int_0^\infty\lambda\hat q(\lambda)J_0(\lambda r)\,d\lambda$, with $\hat q=\int_0^\infty rqJ_0(\lambda r)\,dr$, and treat $T$ likewise. Then $\hat q=Y\hat T$, and integrals over the surface obey

$$\int qT\,dA=2\pi\int_0^\infty\lambda\,\hat q\,\hat T\,d\lambda .$$

*Flux principle.* For any flux $q$ confined to the disc with total $Q$, let

$$E[q]=2\pi\int_0^\infty\frac{\lambda\hat q^2}{Y}\,d\lambda .$$

Let $q_*$ be the true flux, with temperature $\Delta T$ on the disc, and write $q=q_*+\delta$. The total of $\delta$ is zero, so the cross term is $2\Delta T\int\delta\,dA=0$. Thus $E[q]=RQ^2+E[\delta]\ge RQ^2$.

*Temperature principle.* For any surface temperature equal to $\Delta T$ on the disc, let $W[T]=2\pi\int\lambda Y\hat T^2d\lambda$. Its deviation $\tau$ from the true temperature vanishes on the disc, while the true flux vanishes outside. The cross term $2\int q_*\tau\,dA$ is zero, and $W[T]\ge\Delta T^2/R$.

As trials take the flux and temperature of the smooth medium. With the series of $J_0$ and

$$\int_0^a\frac{r^{2m+1}dr}{\sqrt{a^2-r^2}}=a^{2m+1}\frac{4^m(m!)^2}{(2m+1)!} ,$$

the flux transform is

$$\hat q=\frac{Q}{2\pi a}\sum_m\frac{(-1)^m\lambda^{2m}a^{2m+1}}{(2m+1)!}=\frac{Q}{2\pi a}\frac{\sin\lambda a}{\lambda} .$$

Dividing by $\kappa\lambda$ and using $Q=4\kappa a\Delta T$ gives $\hat T=(2\Delta T/\pi)\sin(\lambda a)/\lambda^2$. Let $f=Y/(\kappa\lambda)$, and let angle brackets denote an average with the weight

$$w(\lambda)=\frac{2\sin^2\lambda a}{\pi a\lambda^2},\qquad\int_0^\infty w\,d\lambda=1 .$$

Inserting the trials gives

$$R\le\frac1{2\pi\kappa a^2}\int_0^\infty\frac{\sin^2\lambda a}{\lambda^2f}d\lambda=\frac{\langle1/f\rangle}{4\kappa a},$$

$$\frac1R\le\frac{8\kappa}{\pi}\int_0^\infty\frac{f\sin^2\lambda a}{\lambda^2}d\lambda=4\kappa a\langle f\rangle .$$

Together,

$$\boxed{\frac1{\langle f\rangle}\le4\kappa aR\le\left\langle\frac1f\right\rangle}$$

For the limit, $f$ must be bounded. If $Y$ exceeded $k_{\max}\lambda$ at some depth, with $k_{\max}$ the largest layer conductivity, $Y'$ would be positive there and at all greater depths, which contradicts periodicity. So $f\le k_{\max}/\kappa$. From below, $Y$ is least if nothing leaves the top layer downwards, hence $Y\ge k_1\lambda\tanh(\lambda d_1)$. This keeps $f$ away from zero except near $\lambda=0$, where part (f) gives $f\to1$. With $u=\lambda a$ the weight becomes $2\sin^2u/(\pi u^2)$, and for each $u$ the value $f(u/a)$ tends to 1 as $a$ grows. Since $f$ and $1/f$ are bounded, both averages tend to 1. This proves $R\to1/(4\kappa a)$ for the layered stack.

### (i) The rim of the disc

**How fast is the limit approached? Evaluate the deviation in the example.**

*Solution.* For $\lambda\ll1/P$, $f-1\approx c\lambda/\kappa$. Its average, cut off near $1/P$, is

$$\langle f-1\rangle\approx\frac{2c}{\pi\kappa a}\int_0^{a/P}\frac{\sin^2u}{u}du=\frac{c}{\pi\kappa a}\left[\ln\frac aP+O(1)\right],$$

because $\sin^2u$ averages to one half at large $u$. Larger $\lambda$, and the next term of $f$, contribute of order $P/a$ without a logarithm. To this order $1/f-1$ is $-(f-1)$, so both bounds give

$$4\kappa aR=1-\frac{c}{\pi\kappa a}\left[\ln\frac aP+O(1)\right].$$

The logarithm comes from the rim. The term $c\lambda^2$ changes $1/Y$ by $-c/\kappa^2$, which acts as a contact resistance for unit area. It is negative for both layer orders in the example. Its effect is proportional to $\int q^2dA$, and $q^2\propto1/(a^2-r^2)$ makes that integral logarithmic until the finite thickness of the layers cuts it off close to the rim.

As a test with $c=3.25$, doubling $a$ should raise $a(1-4\kappa aR)$ by $(c/\pi\kappa)\ln2=0.828$ nm. From 8000 to 16000 nm the lower and upper bounds on $4\kappa aR$ give 0.836 and 0.828 nm.

For a value between the bounds, the flux principle is applied to a larger family, $\hat q=\sum_nc_n\,j_{2n}(\lambda a)$, with spherical Bessel functions $j_{2n}$. Up to sign, $a\,j_{2n}(\lambda a)$ is $\int_0^a\cos(\lambda t)P_{2n}(t/a)dt$, with Legendre polynomials $P_{2n}$. Integration by parts turns this into a superposition of transforms $\sin(\lambda t)/\lambda$ of discs with radii $t\le a$, so the flux stays on the disc. With

$$M_{mn}=\int_0^\infty\frac{\lambda}{Y}\,j_{2m}(\lambda a)\,j_{2n}(\lambda a)\,d\lambda ,$$

$E=2\pi\sum c_mM_{mn}c_n$ and $Q=2\pi\hat q(0)=2\pi c_0$. At fixed $c_0$ the minimum has $\sum_nM_{mn}c_n=0$ for $m\neq0$, which gives $E=2\pi c_0^2/(M^{-1})_{00}$ and

$$R=\frac1{2\pi(M^{-1})_{00}} .$$

Forty functions give these values of $4\kappa aR$:

| $a$ (nm) | 1 W/(m K) on top | 2 W/(m K) on top |
|---|---|---|
| 25 | 0.982 | 0.842 |
| 50 | 0.988 | 0.902 |
| 200 | 0.996 | 0.966 |
| 800 | 0.999 | 0.989 |

At 50 nm the bounds are 0.9882 to 0.9885 for the first order of layers and 0.887 to 0.908 for the second. At the same radius and power, exchanging the two layers of each period changes the rise from about 285 K to 260 K. The smooth medium gives 289 K.

### (j) Effects left out

**Estimate how the device departs from a disc on a deep stack with an adiabatic surface.**

*Solution.* Each effect is taken separately, so the changes below should not simply be added.

*Oxide on the heater side.* Suppose an oxide half-space with 1.4 W/(m K) covers the surface. In the smooth medium the surface profile of part (d) contains no conductivity. Both bodies can therefore share it without exchanging heat outside the disc, and the heat paths add: $Q_{\rm tot}=4a(\kappa+1.4\ \text{W/(m K)})\Delta T$. The stack receives $0.866/2.266=38.2\%$ of the heat. Keeping 50 µW in the stack needs 131 µW in total. If the heater supplied only 50 µW in all, the rise would be about 110 K.

*A heat sink below.* Twelve periods make a stack 96 nm thick. On an ideal sink, with the 1 W/(m K) layer on top, the method of part (i) gives $R=4.96$ K/µW, 14% below the half-space formula. A direct finite-volume solution of the layered stack, with an adiabatic wall at 1000 nm and extrapolated from 4 and 8 cells per layer, also gives 4.96 K/µW.

*Heater boundary.* Let the contact between the heater and the smooth medium have resistance $R_b=5$ m²K/GW. The flux principle then minimizes $E[q]+R_b\int q^2dA$. At fixed $Q$ the second term is at least $R_bQ^2/(\pi a^2)$, so the total resistance is at least $5.774+0.637=6.41$ K/µW.

A uniform trial flux gives an upper bound. To find its $E$, let $B(a)$ be the double integral of the inverse distance over a disc. At a rim point the single integral is $\int_{-\pi/2}^{\pi/2}2a\cos\varphi\,d\varphi=4a$. Adding a ring gives $dB=2(2\pi a\,da)(4a)$, hence $B=16\pi a^3/3$. With $q=Q/(\pi a^2)$,

$$\frac{E}{Q^2}=\frac{B}{2\pi\kappa(\pi a^2)^2}=\frac{8}{3\pi^2\kappa a} .$$

Adding the contact term gives 6.88 K/µW. The rise at 50 µW therefore lies between 320 and 344 K.

*Temperature-dependent conductivity.* Let $k_r$ and $k_z$ both grow as $1+\beta T$, with $\beta=5\times10^{-4}$ per kelvin chosen for the estimate. The variable $U=T+\beta T^2/2$ has $\nabla U=(1+\beta T)\nabla T$, so $U$ solves the original linear problem with disc value 288.7 K. Then $\Delta T=(\sqrt{1+2\beta U}-1)/\beta=270$ K. This assumes that the interfaces improve in the same proportion as the layers. If their resistance stayed constant, $k_z$ would grow more slowly and the rise would lie between 270 and 289 K.

*Pulse length.* Let $C$ be the heat capacity per volume, $D_r=k_r/C$ and $D_z=k_z/C$. Once $4D_rt\gg a^2$, unit heat released at the surface leaves near the disc a temperature $2/[C(4\pi t)^{3/2}D_r\sqrt{D_z}]$. The part of the steady rise still missing at time $t$ is the integral of this from $t$ to infinity, times $Q$:

$$\delta T=\frac{4Q\sqrt C}{(4\pi)^{3/2}k_r\sqrt{k_z}\sqrt t} .$$

For $C=1.3\times10^6$ J/(m³K) and 100 ns it is 15 K. This holds for the half-space, not for the thin stack on a sink.

*Thermoelectric and Joule heat.* If 100 µA passes through the contact with a relative Seebeck coefficient of 100 µV/K, the Peltier heat at 589 K is $10^{-4}\cdot589\cdot10^{-4}$ W $=5.9$ µW. That is 12% of the heater power, and its sign changes with the current direction. The electrical problem has the same form as the thermal one, with its own stretch factor $s$. The geometric-mean formula applies only if the period is small compared with $a/s$ for the electrical conductivities. Real superlattices can be far more anisotropic electrically than thermally, and the formula then fails at this radius, so the following numbers refer to the smooth medium only. A geometric-mean electrical conductivity of $10^5$ S/m gives 50 Ω and 0.5 µW of Joule heat in the stack. For this stack that may be too low. By the Wiedemann–Franz law, with the Lorenz number of metals, electrons at $10^5$ S/m would by themselves conduct about 1.4 W/(m K) at 589 K, more than the assumed $\kappa$. The assumed electrical and thermal conductivities are therefore inconsistent near the heater. A lower electrical conductivity would raise the Joule heat at fixed current in inverse proportion.

*Phonon mean free path.* The kinetic estimate $3k/(Cv)$, with sound speed $v=2000$ m/s and all heat assigned to phonons, gives 1.2 and 2.3 nm. These are averages, and some phonons travel much farther. The averages are small beside the heater radius but not beside a 4 nm layer. Fourier's law inside each layer is therefore doubtful. With conductivities $k_r$ and $k_z$ measured on the stack itself, the smooth-medium formula needs Fourier's law only on the scale of the heater, not inside each layer.

### (k) The real device

**Which of these results can be carried over to a phase-change memory cell?**

*Solution.* The example is modelled on superlattices of the Sb₂Te₃/GeTe type, with layers a few nanometres thick and a heater whose radius is tens of nanometres. Its conductivities, of order 1 W/(m K), and its interface resistance are rough values, not data for a particular film. Both matter: in the smooth medium, doubling the interface resistance would raise $R$ by 27%, and halving both layer conductivities would raise it by 66%. The layers were also taken as isotropic, whereas crystalline Sb₂Te₃ conducts heat better along its atomic layers than across them. For such layers, part (a) needs the in-plane conductivity in $k_r$ and the cross-plane one in $k_z$. A heater near 590 K lies in the range of a crystallizing pulse, not a melting one. The uniform stack does not describe that pulse in full: the region to be crystallized is amorphous, lies next to the heater and conducts heat considerably worse than the values used here, and both crystallization and melting involve latent heat. The heater side is far from adiabatic: in the estimate above, oxide takes 62% of the heat. A real cell also has a conducting heater plug and electrodes, which neither half-space represents. A metallic plug can carry away more heat than the oxide. The formula $1/(4a\sqrt{k_rk_z})$ therefore describes the stack's own heat path only if little heat crosses the surface outside the disc. At a given disc temperature, an electrode near ambient temperature close above that surface cools it and draws more heat from the disc into the stack. A plug that is hot near the disc does the opposite: it warms the surrounding oxide and the surface, and less heat passes from the disc into the stack. The stack must also be deep compared with $a/s$, and its period small compared with $a/s$. The condition on the period follows from part (f), where the relative deviation of $Y$ is at most $s\lambda P$, with $\lambda$ of order $1/a$ for most of the disc; by part (i) the rim adds a factor $\ln(a/P)$. The example has $sP/a\approx0.28$ and deviates by 1% or 10%, depending on the top layer. The formula doesn't give the thermal resistance of the whole cell.

The values used here are listed in the numerical output below.

## Table of computed values

```
disc radius: 50 nm; power into stack: 50 uW
first layer: 4 nm, 1.0 W/(m K), interface 5 m2K/GW
second layer: 4 nm, 2.0 W/(m K), interface 5 m2K/GW
period: 8 nm; ambient: 300 K
in-plane k_r: 1.500 W/(m K)
cross-plane k_z: 0.500 W/(m K)
geometric mean kappa: 0.8660 W/(m K)
depth stretch s: 1.7321
R from geometric mean: 5.774 K/uW = 5.774e+06 K/W
R if k_r alone were used: 3.333 K/uW
R if k_z alone were used: 10.000 K/uW
R with (2k_r+k_z)/3 = 1.167 W/(m K): 4.286 K/uW
temperature rise: 288.7 K; heater at 588.7 K
half-rise depth on axis: 28.9 nm
half-rise radius on surface: 70.7 nm
disc temperature / formula at r/a=0,0.3,0.8: 1.000000, 1.000000, 1.000000
c, 1 W/(m K) layer on top: 0.500 nm W/(m K)
c, 2 W/(m K) layer on top: 3.250 nm W/(m K)
4 kappa a R of the true stack (top layer 1 | 2 W/(m K)):
  a = 25 nm: 0.9818 | 0.8424
  a = 50 nm: 0.9884 | 0.9019
  a = 100 nm: 0.9929 | 0.9414
  a = 200 nm: 0.9958 | 0.9661
  a = 800 nm: 0.9986 | 0.9893
bounds at a = 50 nm, top 1 W/(m K): 0.9882 to 0.9885
bounds at a = 50 nm, top 2 W/(m K): 0.8872 to 0.9076
log test, a(1-4 kappa a R) step on doubling a: formula 0.8280 nm
  from lower, upper bound: 0.8363, 0.8280 nm
96 nm stack on sink, modes: 4.957 K/uW
96 nm stack on sink, finite volumes: 4.957 K/uW
sink case relative to half-space formula: 0.8586
heater boundary 5 m2K/GW adds: 0.637 K/uW
R with boundary, bounds: 6.410 to 6.876 K/uW
oxide conductivity on heater side: 1.4 W/(m K)
share of heat entering stack with oxide: 38.2 %
total power then needed: 130.8 uW
conductivity slope: 5.0e-04 1/K; rise becomes 270.4 K
heat capacity: 1.3e+06 J/(m3 K); pulse 100 ns
rise still missing at pulse end (half-space): 15.3 K
sound speed: 2000 m/s
phonon mean free paths: 1.15 and 2.31 nm
Seebeck: 100 uV/K; current: 100 uA
Peltier heat at heater contact: 5.89 uW
mean electrical conductivity: 1e+05 S/m
electrical spreading resistance: 50.0 ohm
Joule heat in stack: 0.50 uW
```
